Coupling-constant scaling of the dynamic kernel and the correlation energy of the electron gas

Conventions and premises

Hartree atomic units are used, with lengths in bohr and energies in hartree. N electrons, half of each spin, move in a periodic box of volume Ω on a uniform neutralizing background. The density n = N/Ω fixes the radius r_s and the Fermi wave number k_F through

n = 3/(4π r_s³) = k_F³/(3π²),   k_F = 1/(α r_s),   α = (4/(9π))^(1/3) = 0.521.

The interaction carries a coupling constant λ between 0 and 1:

H_λ = T + λW,   T = −(1/2) Σ_j ∇_j²,   W = (1/2)(1/Ω) Σ_(q≠0) v(q) (ρ_q† ρ_q − N).   (1)

Here v(q) = 4π/q² and ρ_q = Σ_j exp(i q·r_j). The background cancels the term with q = 0. "Full strength" means λ = 1.

The temperature is zero. For every λ from 0 to 1 the ground state |0⟩ is taken to be nondegenerate, unpolarized and of uniform density, and to vary smoothly with λ. Energies per electron are taken in the limit of large N and Ω at fixed n. In that limit the gas is taken to be isotropic, and (1/Ω) Σ_q becomes ∫ d³q/(2π)³. Since the density is n at every λ, the free gas at λ = 0 is the Kohn–Sham system.

The ground-state energy per electron is e_λ(r_s), and ⟨…⟩_λ is a ground-state average. At full strength the energy is split as

e = t_0 + e_x + e_c,

with the free kinetic energy t_0 = 3k_F²/10 and the exchange energy e_x = ⟨W⟩_0/N. The remainder e_c is the correlation energy, and e_xc = e_x + e_c.

Problem 1. Trade the coupling constant for a change of length

Show that for λ > 0 the Hamiltonian H_λ at density n is a multiple of the full-strength Hamiltonian at another density. Find that density, and relate the two energies per electron.

Stop and predict: the kinetic energy goes as the inverse square of a length, the Coulomb energy as the inverse first power. Does a weakly coupled gas map onto a denser or a more dilute gas at full strength?

Solution. Introduce the coordinates r_j′ = λ r_j. The box then has the volume Ω′ = λ³Ω, and its allowed wave vectors are q′ = q/λ. The product q·r_j equals q′·r_j′, so ρ_q is the same operator as the density component at q′ in the new box.

Each gradient gives a factor λ, so T = λ²T′. In the interaction, v(q) = v(q′)/λ² and 1/Ω = λ³/Ω′, so W = λW′. The coupling constant supplies the second power of λ:

H_λ = λ² (T′ + W′) = λ² H_1′.   (2)

The primed system holds the same N electrons, so

n′ = n/λ³,   r_s′ = λ r_s,   k_F′ = k_F/λ.   (3)

For λ < 1 the equivalent full-strength gas is therefore denser.

By (2) the eigenstates of the two systems correspond one to one, and each eigenvalue of H_λ is λ² times its partner. The free kinetic energy is proportional to 1/r_s² and so satisfies t_0(r_s) = λ² t_0(λr_s) by itself. With the definition e_xc^λ = e_λ − t_0 this gives

e_λ(r_s) = λ² e(λr_s),   e_xc^λ(r_s) = λ² e_xc(λr_s).   (4)

Problem 2. Scale the density response

A weak potential energy δφ exp(i q·r − iωt) induces a density change of the same form with amplitude δn = χ_λ δφ. Let |m⟩ be the excited states of H_λ and ω_m > 0 their excitation energies. Inversion symmetry gives ρ_q and ρ_(−q) the same spectral weights, and first-order perturbation theory then gives the Lehmann representation

χ_λ[n](q,ω) = (1/Ω) Σ_m |⟨m|ρ_q|0⟩|² · 2ω_m/(ω² − ω_m²).   (5)

The frequency lies in the upper half plane, and real frequencies are reached as limits from above. Express χ_λ[n] through the full-strength response χ_1[n′].

Stop and predict: equation (5) contains a volume, a matrix element and an energy fraction. Which power of λ does each contribute?

Solution. The change of coordinates, with the wave functions renormalized, is a unitary map. It takes ρ_q into the density component at q/λ, so the matrix elements are unchanged. The inverse volume is 1/Ω = λ³/Ω′. The excitation energies are ω_m = λ²ω_m′, which gives

2ω_m/(ω² − ω_m²) = λ⁻² · 2ω_m′/((ω/λ²)² − ω_m′²).

The three contributions are λ³, 1 and λ⁻², and the frequency appears as ω/λ². Hence

χ_λ[n](q,ω) = λ χ_1[n/λ³](q/λ, ω/λ²),
χ_0[n](q,ω) = λ χ_0[n/λ³](q/λ, ω/λ²).   (6)

The second line follows from the same argument applied to T = λ²T′, with no interaction present. In that line λ is a free scale factor.

On the imaginary axis, ω = iu with u > 0, the energy fraction in (5) becomes −2ω_m/(u² + ω_m²). Thus χ_λ(q,iu) is real and negative for every λ.

Problem 3. Scale the kernel

The exchange-correlation kernel at coupling λ is defined by the Dyson equation

χ_λ = χ_0 + χ_0 (λv + f_xc^λ) χ_λ,

or equivalently by

f_xc^λ = 1/χ_0 − 1/χ_λ − λv.   (7)

Write f_xc for the kernel at full strength. Express f_xc^λ through f_xc, first in wave-vector space and then in real space.

Stop and predict: by (6) the two inverse responses each acquire a factor 1/λ. Can the term λv(q), which is proportional to λ, acquire the same factor?

Solution. It can, because its argument changes too. From v(q/λ) = λ²v(q) one has

λ v(q) = λ⁻¹ v(q/λ).

All three terms in (7) now carry the common factor λ⁻¹:

f_xc^λ[n](q,ω) = λ⁻¹ (1/χ_0 − 1/χ_1 − v),

where the bracket is evaluated at density n/λ³, wave number q/λ and frequency ω/λ². By (7) this bracket is the full-strength kernel. The scaling law is

f_xc^λ[n](q,ω) = λ⁻¹ f_xc[n/λ³](q/λ, ω/λ²).   (8)

For the kernel at a separation R, multiply by exp(i q·R) and integrate over d³q/(2π)³. The substitution q = λq′ gives a factor λ³ from the measure and turns the phase into q′·λR. Therefore

f_xc^λ[n](R,ω) = λ² f_xc[n/λ³](λR, ω/λ²).

The prefactor is λ⁻¹ in wave-vector space and λ² in real space.

Problem 4. Find the variables that the scaling leaves alone

(a) On the imaginary axis introduce

z = q/(2k_F),   w = u/(q k_F),   (9)

and define the local-field factor G by

f_xc[n](q,iu) = −v(q) G(z,w;r_s).   (10)

Rewrite (8) in terms of G.

(b) The adiabatic local-density kernel is the model f^λ = d²(n e_xc^λ)/dn², which has no dependence on q or ω. Show that it obeys (8).

Stop and predict: of the three arguments of G, how many change when λ changes?

Solution. (a) One argument changes. The scaling divides both q and k_F by λ, so z keeps its value. It divides both u and the product q k_F by λ², so w keeps its value as well. The radius becomes λr_s. Using λ⁻¹v(q/λ) = λv(q) once more,

f_xc^λ[n](q,iu) = −λ v(q) G(z,w;λr_s).   (11)

The whole interaction in the Dyson equation is then λv(q)[1 − G(z,w;λr_s)]. If G is independent of r_s, the kernel is proportional to λ. Any other dependence on λ comes from the dependence of G on density at fixed z and w.

(b) Regard e_xc as a function of density. By (4), with n = λ³n′,

n e_xc^λ(n) = λ⁵ n′ e_xc(n′).

Each derivative with respect to n equals λ⁻³ times a derivative with respect to n′. Two derivatives leave the factor λ⁵ · λ⁻⁶ = λ⁻¹, so

f^λ[n] = λ⁻¹ d²(n′ e_xc(n′))/dn′².

This is (8) for a kernel that is independent of wave number and frequency.

Problem 5. Write the correlation energy as an integral over the coupling

The static structure factor is

S_λ(q) = ⟨ρ_q† ρ_q⟩_λ/N.   (12)

Express e_c through S_λ.

Stop and predict: the interaction changes the kinetic energy as well as the potential energy. Will the kinetic energy need a separate calculation?

Solution. The ground state is nondegenerate and smooth in λ, so the Hellmann–Feynman theorem applies. Since dH_λ/dλ = W, it gives

de_λ/dλ = ⟨W⟩_λ/N = (1/2) ∫ d³q/(2π)³ v(q) [S_λ(q) − 1],

where the second form follows from (1) and (12). Integration from λ = 0 to λ = 1 gives e − t_0 = e_x + e_c. The value of the integrand at λ = 0 is e_x by definition. Subtracting it leaves

e_c = ∫₀¹ dλ U_λ,
U_λ = (⟨W⟩_λ − ⟨W⟩_0)/N = (1/2) ∫ d³q/(2π)³ v(q) [S_λ(q) − S_0(q)].   (13)

The integral over λ yields the change of the total energy, so it already contains the change of the kinetic energy.

Write U_c(r_s) for the value of U_λ at full strength. It is the potential part of the correlation energy. The kinetic part is the remainder,

t_c = ⟨T⟩_1/N − t_0 = e_c − U_c.

Problem 6. Obtain the structure factor from the response

Integrate χ_λ(q,iu) over u from 0 to ∞, and use the result to express e_c through response functions.

Stop and predict: each excited state contributes to (5) a Lorentzian in u of width ω_m and height 2/ω_m. How does its area depend on ω_m?

Solution. The area is independent of ω_m:

∫₀^∞ du 2ω_m/(u² + ω_m²) = π.

The frequency integral therefore removes the excitation energies from (5) and leaves −(π/Ω) Σ_m |⟨m|ρ_q|0⟩|². For q ≠ 0 the uniform density gives ⟨0|ρ_q|0⟩ = 0, so the ground state can be added to the sum without changing it. By completeness the sum is then ⟨ρ_q† ρ_q⟩_λ = N S_λ(q). This gives the fluctuation–dissipation theorem at zero temperature,

S_λ(q) = −(1/(πn)) ∫₀^∞ du χ_λ(q,iu).   (14)

Inserting (14) into (13) gives

e_c = −(1/(2πn)) ∫ d³q/(2π)³ v(q) ∫₀¹ dλ ∫₀^∞ du [χ_λ(q,iu) − χ_0(q,iu)].   (15)

In the prefactor, 1/2 comes from counting each pair once in W, and 1/(πn) comes from (14). Both responses are negative. Where the interaction reduces the magnitude of the response, the bracket is positive and the contribution to e_c is negative.

Problem 7. Evaluate the free response

Find χ_0(q,iu) in the variables z and w. Then use (14) to obtain S_0 and e_x.

Stop and predict: the second line of (6) must hold for the result. Which power of k_F can stand in front of a function of z and w?

Solution. Since z and w are unchanged by the scaling, the factor λ in (6) requires the first power of k_F.

In the free gas ρ_q moves one electron from an occupied state k to an empty state k + q, at the energy cost Δ = k·q + q²/2. The requirement that k + q be empty can be dropped from the sum. The terms added in this way have both k and k + q occupied, and they cancel in pairs under k → −k − q, which reverses the sign of Δ. With two spin directions,

χ_0(q,iu) = −2 ∫_(k<k_F) d³k/(2π)³ · 2Δ/(u² + Δ²).

Let k_F s be the component of k along q. The slice of the Fermi sphere at this s has the area πk_F²(1 − s²), and Δ = q k_F (s + z). Hence

χ_0(q,iu) = −(k_F/π²) g(z,w),
g(z,w) = (1/(4z)) ∫₋₁¹ ds (1 − s²)(s + z)/((s + z)² + w²).   (16)

With t = s + z, polynomial division turns the integrand into

2z − t + [(1 − z² + w²) t − 2zw²]/(t² + w²).

Integrating from t = z − 1 to t = z + 1 gives the Lindhard function on the imaginary axis:

g(z,w) = 1/2 + [(1 − z² + w²)/(8z)] ln[((z + 1)² + w²)/((z − 1)² + w²)] − (w/2) [arctan((z + 1)/w) − arctan((z − 1)/w)].   (17)

The function g is positive, because χ_0 is negative by Problem 2.

For the structure factor, use du = 2k_F² z dw in (14). The integral of t/(t² + w²) over w from 0 to ∞ is π/2 times the sign of t. The integral form in (16) then gives

S_0 = (6z/π) ∫₀^∞ dw g = (3/4) ∫₋₁¹ ds (1 − s²) sign(s + z).   (18)

This equals 3z/2 − z³/2 for z < 1, and it equals 1 for z ≥ 1. The exchange energy follows from the first equation of Problem 5 at λ = 0:

e_x = (2k_F/π) ∫₀¹ dz (3z/2 − z³/2 − 1) = −3k_F/(4π).

As an instance of Problem 4, take the exchange part of the adiabatic local-density kernel. It is d²(n e_x)/dn² = −π/k_F², which corresponds to G = z². This G is independent of r_s, so that kernel is proportional to λ.

Problem 8. Assemble the correlation energy from the full-strength kernel

Eliminate every quantity at partial coupling from (15), and reduce the result to an integral over r_s.

Stop and predict: to find e_c at one value of r_s, is the full-strength kernel at that r_s enough? If not, which densities are needed?

Solution. Solve the Dyson equation for χ_λ and insert (8):

χ_λ(q,iu) = χ_0/(1 − [λv(q) + λ⁻¹ f_xc[n/λ³](q/λ, iu/λ²)] χ_0),   (19)

where χ_0 is taken at n, q and iu. Equations (15) and (19) give e_c from the full-strength kernel at the radii r_s′ = λr_s. All radii between 0 and r_s enter, that is, the given density and every higher one.

To make the expression dimensionless, define

x = −v(q) χ_0(q,iu) = a g(z,w)/z²,   a = 1/(πk_F) = α r_s/π.   (20)

Write G_λ for G(z,w;λr_s). By (11), equation (19) becomes χ_λ = χ_0/[1 + λx(1 − G_λ)], and so

v (χ_λ − χ_0) = λx²(1 − G_λ)/[1 + λx(1 − G_λ)].

The denominator equals χ_0/χ_λ, which is positive for the response (5). For a model kernel its positivity is a premise.

The angular integration and the substitutions q = 2k_F z and u = 2k_F² z w turn the measure into

(1/(2πn)) · q² dq du/(2π²) = (12k_F²/π) z³ dz dw.

From here on ∫∫ means integration over z and w, each from 0 to ∞. The integrand of (13) is

U_λ = −(12k_F²/π) ∫∫ dz dw z³ λx²(1 − G_λ)/[1 + λx(1 − G_λ)].   (21)

Stop and predict: compare (21) with its own value at λ = 1, taken at the radius λr_s. Which factor separates the two?

At the radius λr_s, the quantity x is replaced by λx and k_F² by k_F²/λ², while the local-field factor is G_λ. The denominator is the same as in (21). In the numerator the factor λ² from (λx)² cancels the factor 1/λ² from k_F², and one power of λ is missing in comparison with (21). Hence U_λ = λU_c(λr_s), and

e_c(r_s) = ∫₀¹ dλ λ U_c(λr_s) = (1/r_s²) ∫₀^(r_s) dr_s′ r_s′ U_c(r_s′).   (22)

Multiplying by r_s² and differentiating inverts this relation:

U_c = (1/r_s) d(r_s² e_c)/dr_s,   t_c = e_c − U_c = −d(r_s e_c)/dr_s.   (23)

By (2), the premises on the ground state for λ between 0 and 1 are premises on the full-strength gas at every radius up to r_s. Equations (22) and (23) have been derived under these premises.

Problem 9. Specialize to the random-phase approximation

The random-phase approximation (RPA) is defined by f_xc = 0. Carry out the integral over λ, bracket e_c in terms of U_c, and show that the remaining integrals converge.

Stop and predict: if U_λ were proportional to λ, equation (13) would give e_c = U_c/2. Does the denominator in (21) put e_c above or below that value?

Solution. A vanishing kernel satisfies (8), so Problem 8 applies with G = 0. At full strength,

U_c = −(12k_F²/π) ∫∫ dz dw z³ x²/(1 + x).   (24)

For the integral over λ, write λx²/(1 + λx) = x − x/(1 + λx). Its integral from 0 to 1 is x − ln(1 + x), so

e_c = (12k_F²/π) ∫∫ dz dw z³ [ln(1 + x) − x].   (25)

For x > 0 and 0 < λ < 1,

λx²/(1 + x) < λx²/(1 + λx) < x²/(1 + x).

Integrate these inequalities over λ, multiply by −(12k_F²/π) z³, and integrate over z and w. The negative factor reverses them:

U_c < e_c < U_c/2 < 0.   (26)

Thus e_c lies below U_c/2. The kinetic part t_c = e_c − U_c is positive and smaller than |e_c|.

For convergence it is enough to bound (24), whose integrand is the larger in magnitude. The fraction x²/(1 + x) is smaller than both x and x². By (18) and (20), the first bound gives

∫₀^∞ dw z³ x = πa S_0/6 ≤ πa/6,

so any finite range of z contributes a finite amount. For z > 1, the fraction (s + z)/((s + z)² + w²) in (16) is at most 1/(z − 1), which gives g ≤ 1/(3z(z − 1)). Applying this to one factor g and (18) to the other, the second bound gives

∫₀^∞ dw z³ x² ≤ πa²/(18 z³(z − 1)).

This falls off as z⁻⁴, so the integral over large z converges too.

Problem 10. The RPA at r_s = 2

(a) Evaluate U_c at the radii λr_s for λ = 1/4, 1/2, 3/4 and 1, and estimate e_c from (22) by Simpson's rule.

(b) Evaluate e_c from (25) and compare.

(c) Find the kinetic part of the correlation energy and the total energy per electron.

Stop and predict: as λ decreases, U_c is sampled at higher densities. Does |U_c(λr_s)| rise or fall, and what does the weighted value |U_λ| do?

Solution. (a) At r_s = 2 the density is n = 0.0298 bohr⁻³ and the Fermi wave number is k_F = 0.960 bohr⁻¹. The parameter in (20) is a = 0.332, and the prefactor is 12k_F²/π = 3.52 hartree. At the sample point z = w = 1/2, equations (17) and (20) give g = 0.394 and x = 0.522.

For the double integrals substitute

z = √2 sin²θ/cos θ,   w = (1 + z) sin³φ/cos φ,

with θ and φ between 0 and π/2. The area element is

dz dw = z w (2 cot θ + tan θ)(3 cot φ + tan φ) dθ dφ.

Apply the midpoint rule with 24 equal cells in θ and 12 in φ. The value z = 1, at which S_0 changes its form, then lies on a cell boundary, θ = π/4.

For each row below, use (24) with a replaced by λa and k_F by k_F/λ. The energies are in hartree.

λ        r_s′       U_c(r_s′)       U_λ = λU_c(r_s′)
1/4      0.5        -0.1670         -0.0418
1/2      1.0        -0.1319         -0.0659
3/4      1.5        -0.1130         -0.0847
1        2.0        -0.1004         -0.1004

As λ decreases, |U_c(λr_s)| rises, while |U_λ| falls. At λ = 0 the definition (13) gives U_λ = 0. Simpson's rule with step 1/4 assigns the weights 1/12, 4/12, 2/12, 4/12 and 1/12 to the five values of U_λ, and it gives

e_c ≈ -0.0615 hartree.

Stop and predict: use (26) and the last row of the table to bracket the result of (25) before reading it.

(b) The bracket runs from -0.1004 to -0.0502 hartree. The double integral in (25) has the value −0.0176, and multiplication by the prefactor gives

e_c = −0.0618 hartree = −1.68 eV per electron.

A finer grid of 32 by 16 cells changes this value by a relative amount smaller than 0.001. The estimate of part (a), built from four full-strength gases, agrees with it to within a relative difference of 0.01. The ratio e_c/U_c is 0.615, which lies between 1/2 and 1 as (26) requires.

(c) The kinetic part is

t_c = e_c − U_c = 0.0386 hartree.

In the RPA, correlation at this density thus lowers the potential energy by 0.1004 hartree per electron and raises the kinetic energy by 0.0386 hartree per electron.

The free kinetic energy is t_0 = 3k_F²/10 = 0.2762 hartree, and the exchange energy is e_x = −3k_F/(4π) = -0.2291 hartree. Their sum, 0.0472 hartree, is positive. Adding the RPA correlation energy makes the energy per electron at r_s = 2 negative:

e = t_0 + e_x + e_c = -0.0146 hartree.